# Why the negative silicon vacancy distorts beyond tetragonal symmetry: verification in Python

```python
# RESULT UNDER TEST
# The negative silicon vacancy (a1^2 t2^3, low spin) cannot stay tetragonal:
# two t2 electrons fill the lowered singlet z, the third enters the doublet
# (x, y), and this produces a linear force toward an orthorhombic shape.
# A bilinear coupling G can select the C2v shape instead of the D2 shape.
#
# SYMBOLS
# Q = (theta, epsilon, xi, eta, zeta): two tetragonal, three trigonal modes, nm
# s_i = projection of (theta, epsilon) on the axis i = x, y, z
# H_ii = -FE*s_i ;  H_jk = -(FT + G*s_i)*Q_i  (i, j, k all different)
# elastic energy = KE*(theta^2+epsilon^2)/2 + KT*(xi^2+eta^2+zeta^2)/2
# LE = FE^2/(2 KE), LT = FT^2/(2 KT): relaxation energies, eV
# J = Hund exchange, eV; n = number of t2 electrons (V+ 1, V0 2, V- 3)
import itertools
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, brentq

Model = namedtuple("Model", "FE KE FT KT G")
par = Model(FE=15.0, KE=1000.0, FT=9.0, KT=1000.0, G=300.0)
J_HUND = 0.05          # eV, rough
A1_DEPTH = 1.5         # eV, a1 below t2, rough
SI_GAP = 1.1           # eV, rough
SI_MASS_U = 28.085     # atomic mass units
UNIT = 0.01            # nm, scale used inside the minimizer
AXES = np.array([[-0.5, np.sqrt(3) / 2], [-0.5, -np.sqrt(3) / 2], [1.0, 0.0]])
PAIRS = [(1, 2), (2, 0), (0, 1)]
OCC = {1: np.array([1, 0, 0]), 2: np.array([2, 0, 0]), 3: np.array([2, 1, 0])}
rng = np.random.default_rng(7)


def hamiltonian(Q, p):
    s = AXES @ Q[:2]
    H = np.diag(-p.FE * s)
    for i, (j, k) in enumerate(PAIRS):
        H[j, k] = H[k, j] = -(p.FT + p.G * s[i]) * Q[2 + i]
    return H


def elastic(Q, p):
    return 0.5 * p.KE * Q[:2] @ Q[:2] + 0.5 * p.KT * Q[2:] @ Q[2:]


def energy(Q, n, p):
    return OCC[n] @ np.linalg.eigvalsh(hamiltonian(Q, p)) + elastic(Q, p)


def descend(fun, Q0):
    r = minimize(lambda x: fun(x * UNIT), np.asarray(Q0) / UNIT,
                 method="BFGS", options={"gtol": 1e-6})
    return r.fun, r.x * UNIT


def global_search(fun, starts=25):
    runs = [descend(fun, rng.normal(size=5) * 0.02) for _ in range(starts)]
    return min(runs, key=lambda run: run[0])


def hessian(fun, Q, h=2e-4):
    m = np.zeros((5, 5))
    e = np.eye(5) * h
    for i in range(5):
        for j in range(i, 5):
            m[i, j] = m[j, i] = (fun(Q + e[i] + e[j]) - fun(Q + e[i] - e[j])
                                 - fun(Q - e[i] + e[j])
                                 + fun(Q - e[i] - e[j])) / (4 * h * h)
    return np.linalg.eigvalsh(m)


# --- the 24 operations of Td as signed permutations of x, y, z
TD = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            TD.append(np.diag(signs) @ np.eye(3)[list(perm)])


def shape_matrix(Q):
    M = np.diag(AXES @ Q[:2])
    for i, (j, k) in enumerate(PAIRS):
        M[j, k] = M[k, j] = Q[2 + i]
    return M


def rotate_modes(R, Q):
    M = R @ shape_matrix(Q) @ R.T
    return np.array([M[2, 2], (M[0, 0] - M[1, 1]) / np.sqrt(3),
                     M[1, 2], M[2, 0], M[0, 1]])


def site_group(Q):
    keep = [R for R in TD if np.max(np.abs(rotate_modes(R, Q) - Q)) < 2e-5]
    kind = (len(keep), sum(np.linalg.det(R) < 0 for R in keep))
    return {(24, 12): "Td", (8, 4): "D2d", (4, 2): "C2v", (4, 0): "D2",
            (6, 3): "C3v"}.get(kind, str(kind))


Q_random = rng.normal(size=5) * 0.02
for R in TD:
    assert abs(energy(rotate_modes(R, Q_random), 3, par)
               - energy(Q_random, 3, par)) < 1e-11

# --- which modes of the tetragonal group split the doublet
Q_axis = np.array([0.02, 0, 0, 0, 0])
tetragonal = [R for R in TD if np.allclose(rotate_modes(R, Q_axis), Q_axis)]
assert len(tetragonal) == 8
square = np.array([0.5 * (np.trace(R[:2, :2]) ** 2
                          + np.trace((R @ R)[:2, :2])) for R in tetragonal])
char_eps = np.array([rotate_modes(R, np.eye(5)[1])[1] for R in tetragonal])
char_zeta = np.array([rotate_modes(R, np.eye(5)[4])[4] for R in tetragonal])
multiplicity = [np.mean(square * c) for c in (np.ones(8), char_eps, char_zeta)]
assert np.allclose(multiplicity, 1) and abs(np.mean(char_eps * char_zeta)) < 1e-12

# --- V+, V0 and V-: search in all five modes against the closed forms
LE, LT = par.FE**2 / (2 * par.KE), par.FT**2 / (2 * par.KT)


def c2v_energy(p):
    le, lt = p.FE**2 / (2 * p.KE), p.FT**2 / (2 * p.KT)
    g = p.G / np.sqrt(p.KE * p.KT)
    return -(2.25 * le + 3 * g * np.sqrt(le * lt) + lt) / (1 - g * g)


found = {n: global_search(lambda Q, n=n: energy(Q, n, par)) for n in (1, 2, 3)}
groups = {n: site_group(found[n][1]) for n in found}
assert abs(found[1][0] + LE) < 1e-7 and abs(found[2][0] + 4 * LE) < 1e-7
assert abs(found[3][0] - c2v_energy(par)) < 1e-7
assert groups == {1: "D2d", 2: "D2d", 3: "C2v"}

# --- V- held tetragonal, and the force that acts there
r = minimize(lambda x: energy(np.array([x[0] * UNIT, 0, 0, 0, 0]), 3, par), [2.0])
s_tet, E_tet = r.x[0] * UNIT, r.fun
assert abs(E_tet + 2.25 * LE) < 1e-8 and abs(s_tet - 1.5 * par.FE / par.KE) < 1e-6


def slope(n, s, mode, d=1e-7):
    Q = np.array([s, 0, 0, 0, 0.0])
    Qd = Q.copy()
    Qd[mode] = d
    return (energy(Qd, n, par) - energy(Q, n, par)) / d


slope_eps, slope_zeta = slope(3, s_tet, 1), slope(3, s_tet, 4)
slope_V0 = max(abs(slope(2, 2 * par.FE / par.KE, m)) for m in (1, 4))
assert abs(slope_eps + np.sqrt(3) / 2 * par.FE) < 1e-3
assert abs(slope_zeta + par.FT + par.G * s_tet) < 1e-3
assert slope_V0 < 1e-3

# --- purely linear model: best gain is max(3 LE, 4 LT); mixed point is a saddle
for FT in (9.0, 15.0):
    lin = par._replace(FT=FT, G=0.0)
    E_lin, _ = global_search(lambda Q: energy(Q, 3, lin))
    assert abs(E_lin + max(3 * LE, 4 * FT**2 / (2 * lin.KT))) < 1e-7
    Q_mix = np.array([1.5 * lin.FE / lin.KE, 0, 0, 0, FT / lin.KT])
    assert abs(energy(Q_mix, 3, lin) + 2.25 * LE + FT**2 / (2 * lin.KT)) < 1e-10
    assert hessian(lambda Q: energy(Q, 3, lin), Q_mix)[0] < 0

# --- coupling at which C2v overtakes D2
G_crit = brentq(lambda G: c2v_energy(par._replace(G=G)) + 3 * LE, 0, par.G)
for factor, expected in ((0.5, "D2"), (1.5, "C2v")):
    trial = par._replace(G=factor * G_crit)
    assert site_group(global_search(lambda Q: energy(Q, 3, trial))[1]) == expected

# --- the C2v well and the D2 point on a common tetragonal axis
s_w, z_w = np.linalg.solve([[par.KE, -par.G], [-par.G, par.KT]],
                           [1.5 * par.FE, par.FT])
Q_well = np.array([s_w, 0, 0, 0, z_w])
E_well = energy(Q_well, 3, par)
assert abs(E_well - found[3][0]) < 1e-7
n_wells = len({tuple(np.round(rotate_modes(R, Q_well), 8) + 0.0) for R in TD})


def relax_fixed(P, p):
    """Best distortion for a fixed density matrix P of the t2 electrons."""
    force = np.zeros(5)
    A = np.diag([p.KE] * 2 + [p.KT] * 3)
    for i, (j, k) in enumerate(PAIRS):
        force[:2] += p.FE * P[i, i] * AXES[i]
        force[2 + i] = 2 * p.FT * P[j, k]
        A[:2, 2 + i] = A[2 + i, :2] = -2 * p.G * P[j, k] * AXES[i]
    Q = np.linalg.solve(A, force)
    return -0.5 * force @ Q, Q


E_D2, Q_D2 = relax_fixed(np.diag([0.0, 1.0, 2.0]), par)
assert abs(energy(Q_D2, 3, par) - E_D2) < 1e-10 and abs(E_D2 + 3 * LE) < 1e-10
assert site_group(Q_D2) == "D2"
k_well = hessian(lambda Q: energy(Q, 3, par), Q_well)
k_D2 = hessian(lambda Q: energy(Q, 3, par), Q_D2)
assert k_well[0] > 0 and k_D2[0] < 0 < k_D2[1]
barrier = E_D2 - E_well
levels, orbitals = np.linalg.eigh(hamiltonian(Q_well, par))
span = levels[2] - levels[0]
assert span < SI_GAP

# --- where the unpaired electron sits: four dangling hybrids a, b, c, d
SITES = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 2
w_C2v = (SITES @ orbitals[:, 1]) ** 2
w_D2 = (SITES @ np.linalg.eigh(hamiltonian(Q_D2, par))[1][:, 1]) ** 2
assert np.allclose(np.sort(w_C2v), [0, 0, 0.5, 0.5], atol=1e-9)
assert np.allclose(w_D2, 0.25)
hop = np.zeros((4, 4))             # pair a-d strengthened, pair b-c weakened
hop[0, 3] = hop[3, 0] = 1
hop[1, 2] = hop[2, 1] = -1
assert np.isclose(abs(np.full(4, 0.5) @ hop @ SITES[:, 2]),
                  abs(SITES[:, 0] @ hop @ SITES[:, 1]))


# --- neglected effect: linear mixing of a1 with t2 by the trigonal modes
# (G is left out of this mixing)
def energy_with_a1(Q):
    H = np.zeros((4, 4))
    H[:3, :3] = hamiltonian(Q, par)
    H[3, 3] = -A1_DEPTH
    H[3, :3] = H[:3, 3] = par.FT * Q[2:]
    return (np.array([2, 2, 1, 0]) @ np.linalg.eigvalsh(H)
            + 2 * A1_DEPTH + elastic(Q, par))


E_a1, Q_a1 = descend(energy_with_a1, Q_well + rng.normal(size=5) * 5e-4)
assert abs(E_a1 - E_well) < 1e-7 and site_group(Q_a1) == "C2v"
k_a1 = hessian(energy_with_a1, Q_well)
assert k_a1[0] > 0
E_a1_best, Q_a1_best = global_search(energy_with_a1)

# --- neglected effect: exchange, by full diagonalization of three electrons
lower, parity, one = np.array([[0., 1], [0, 0]]), np.diag([1., -1]), np.eye(2)
ann = []
for m in range(6):
    op = np.eye(1)
    for q in range(6):
        op = np.kron(op, parity if q < m else lower if q == m else one)
    ann.append(op)
up, dn = ann[:3], ann[3:]
num = [c.T @ c for c in ann]
N_up, N_dn = np.diag(sum(num[:3])), np.diag(sum(num[3:]))
sector = np.ix_(*[np.where((N_up == 2) & (N_dn == 1))[0]] * 2)
one_body = np.array([[(up[i].T @ up[j] + dn[i].T @ dn[j])[sector]
                      for j in range(3)] for i in range(3)])
# interaction per unit J; the common repulsion is constant at fixed charge
W = sum(2 * num[i] @ num[i + 3] for i in range(3))
for i, j in itertools.permutations(range(3), 2):
    W = W - 0.5 * (num[i] @ num[j] + num[i + 3] @ num[j + 3])
    W = W - up[i].T @ dn[i] @ dn[j].T @ up[j]
    W = W + up[i].T @ dn[i].T @ dn[j] @ up[j]
W = W[sector]
S_plus = sum(up[i].T @ dn[i] for i in range(3))
S2 = (S_plus.T @ S_plus)[sector] + 0.75 * np.eye(9)


def many_body(Q, J):
    return np.tensordot(hamiltonian(Q, par), one_body, axes=2) + J * W


def energy_ci(Q, J):
    return np.linalg.eigvalsh(many_body(Q, J))[0] + elastic(Q, par)


cubic_levels, cubic_states = np.linalg.eigh(W)
E_quartet = cubic_levels[0]        # in units of J
assert abs(cubic_states[:, 0] @ S2 @ cubic_states[:, 0] - 3.75) < 1e-9
ground = np.linalg.eigh(many_body(Q_well, 0.0))[1][:, 0]
exchange_cost = ground @ W @ ground - E_quartet
assert abs(exchange_cost - 4) < 1e-9
assert abs(energy_ci(Q_well, 0.0) - E_well) < 1e-10


def doublet_minus_quartet(J):
    return descend(lambda Q: energy_ci(Q, J), Q_well)[0] - J * E_quartet


E_ci, Q_ci = descend(lambda Q: energy_ci(Q, J_HUND), Q_well)
state = np.linalg.eigh(many_body(Q_ci, J_HUND))[1][:, 0]
spin_square = state @ S2 @ state
r = minimize(lambda x: energy_ci(np.r_[x * UNIT, 0, 0, 0], J_HUND), Q_D2[:2] / UNIT)
barrier_ci = r.fun - E_ci
gain_ci = J_HUND * E_quartet - E_ci
J_crit = brentq(doublet_minus_quartet, 0.04, 0.13, xtol=1e-6)
assert abs(spin_square - 0.75) < 1e-8 and site_group(Q_ci) == "C2v"
assert gain_ci > 0 and barrier_ci > 0 and J_crit > J_HUND

# --- neglected effects: zero-point motion, tunnelling, thermal hopping
mass = SI_MASS_U * const.atomic_mass
to_SI = const.e / 1e-18            # eV/nm^2 to N/m


def quanta(k):                     # vibrational quanta in eV
    return const.hbar * np.sqrt(k * to_SI / mass) / const.e


hw = quanta(k_well)
barrier_zp = barrier + 0.5 * (quanta(k_D2[1:]).sum() - hw.sum())
angles = np.linspace(np.pi / 4, 3 * np.pi / 4, 401)
path_E, path_Q = [], []
for a in angles:
    v = np.array([np.cos(a), np.sin(a), 0])
    e, q = relax_fixed(np.diag([0, 0, 2.0]) + np.outer(v, v), par)
    path_E.append(e)
    path_Q.append(q)
path_E, path_Q = np.array(path_E), np.array(path_Q)
assert abs(path_E.max() - E_D2) < 1e-9 and abs(path_E[0] - E_well) < 1e-9
step = np.linalg.norm(np.diff(path_Q, axis=0), axis=1) * 1e-9
height = np.clip(0.5 * (path_E[1:] + path_E[:-1]) - E_well, 0, None) * const.e
action = np.sum(np.sqrt(2 * mass * height) * step) / const.hbar
tunnel = hw[0] * np.exp(-action)
kB = const.k / const.e
hop_time = {T: const.h / (hw[0] * const.e) * np.exp(barrier_zp / (kB * T))
            for T in (4, 20, 300)}

print(f"FE = {par.FE:.1f} eV/nm, FT = {par.FT:.1f} eV/nm")
print(f"KE = {par.KE:.0f}, KT = {par.KT:.0f}, G = {par.G:.0f} eV/nm^2")
print(f"LE = {LE:.4f} eV, LT = {LT:.4f} eV")
print(f"g = {par.G / np.sqrt(par.KE * par.KT):.3f} (no unit)")
print("multiplicity of A1, B1, B2 in symmetric square of e:",
      " ".join(f"{m:.0f}" for m in multiplicity))
for n, name in ((1, "V+"), (2, "V0"), (3, "V-")):
    print(f"{name}: lowest energy {found[n][0]:.4f} eV, symmetry {groups[n]}")
print(f"V- held tetragonal: s = {s_tet:.4f} nm, energy {E_tet:.4f} eV")
print(f"V- slope along epsilon there: {slope_eps:.3f} eV/nm")
print(f"V- slope along zeta there: {slope_zeta:.3f} eV/nm")
print(f"V0 largest slope at its tetragonal minimum: {slope_V0:.1e} eV/nm")
print(f"V- C2v well: s = {s_w:.4f} nm, zeta = {z_w:.4f} nm")
print(f"number of equivalent C2v wells: {n_wells}")
print(f"extra gain beyond tetragonal: {E_tet - E_well:.4f} eV")
print("t2 levels in C2v well:", " ".join(f"{x:.4f}" for x in levels), "eV")
print(f"splitting of former doublet: {levels[2] - levels[1]:.4f} eV")
print(f"D2 point energy: {E_D2:.4f} eV")
print(f"barrier between C2v wells through D2: {barrier:.4f} eV")
print(f"critical G for C2v below D2: {G_crit:.1f} eV/nm^2")
print("unpaired weight on a b c d, C2v:", " ".join(f"{abs(x):.2f}" for x in w_C2v))
print("unpaired weight on a b c d, D2:", " ".join(f"{x:.2f}" for x in w_D2))
print(f"level span {span:.3f} eV; rough silicon gap {SI_GAP:.1f} eV")
print(f"exchange cost of doublet determinant: {exchange_cost:.2f} J")
print(f"rough J = {J_HUND:.3f} eV; cost = {exchange_cost * J_HUND:.3f} eV")
print(f"critical J, one determinant: {-E_well / exchange_cost:.4f} eV")
print(f"critical J, full diagonalization: {J_crit:.4f} eV")
print(f"doublet below quartet at rough J: {gain_ci:.4f} eV")
print(f"S^2 of doublet at rough J: {spin_square:.3f} (hbar^2)")
print(f"C2v-D2 difference with exchange: {barrier_ci:.4f} eV")
print(f"a1 depth used: {A1_DEPTH:.1f} eV")
print(f"C2v energy shift by a1 mixing: {abs(E_a1 - E_well):.1e} eV")
print(f"lowest stiffness without a1 mixing: {k_well[0]:.0f} eV/nm^2")
print(f"lowest stiffness with a1 mixing: {k_a1[0]:.0f} eV/nm^2")
print(f"lowest energy found with linear a1 mixing: {E_a1_best:.4f} eV,",
      site_group(Q_a1_best))
print("vibrational quanta in well:", " ".join(f"{1e3 * x:.1f}" for x in hw), "meV")
print(f"barrier with harmonic zero-point energy: {barrier_zp:.4f} eV")
print(f"tunnelling exponent along relaxed path: {action:.2f} (no unit)")
print(f"lowest quantum times exp(-exponent), not a splitting: {tunnel * 1e6:.2g} micro-eV")
for T, t in hop_time.items():
    print(f"classical formula without tunnelling, time at {T} K: {t:.1e} s")
print("all assertions hold")
```

Running it gives:

```
FE = 15.0 eV/nm, FT = 9.0 eV/nm
KE = 1000, KT = 1000, G = 300 eV/nm^2
LE = 0.1125 eV, LT = 0.0405 eV
g = 0.300 (no unit)
multiplicity of A1, B1, B2 in symmetric square of e: 1 1 1
V+: lowest energy -0.1125 eV, symmetry D2d
V0: lowest energy -0.4500 eV, symmetry D2d
V-: lowest energy -0.3894 eV, symmetry C2v
V- held tetragonal: s = 0.0225 nm, energy -0.2531 eV
V- slope along epsilon there: -12.990 eV/nm
V- slope along zeta there: -15.750 eV/nm
V0 largest slope at its tetragonal minimum: 5.0e-05 eV/nm
V- C2v well: s = 0.0277 nm, zeta = 0.0173 nm
number of equivalent C2v wells: 6
extra gain beyond tetragonal: 0.1363 eV
t2 levels in C2v well: -0.4154 -0.0919 0.5072 eV
splitting of former doublet: 0.5991 eV
D2 point energy: -0.3375 eV
barrier between C2v wells through D2: 0.0519 eV
critical G for C2v below D2: 169.0 eV/nm^2
unpaired weight on a b c d, C2v: 0.50 0.00 0.00 0.50
unpaired weight on a b c d, D2: 0.25 0.25 0.25 0.25
level span 0.923 eV; rough silicon gap 1.1 eV
exchange cost of doublet determinant: 4.00 J
rough J = 0.050 eV; cost = 0.200 eV
critical J, one determinant: 0.0974 eV
critical J, full diagonalization: 0.0987 eV
doublet below quartet at rough J: 0.1908 eV
S^2 of doublet at rough J: 0.750 (hbar^2)
C2v-D2 difference with exchange: 0.0514 eV
a1 depth used: 1.5 eV
C2v energy shift by a1 mixing: 3.1e-12 eV
lowest stiffness without a1 mixing: 437 eV/nm^2
lowest stiffness with a1 mixing: 437 eV/nm^2
lowest energy found with linear a1 mixing: -0.3894 eV, C2v
vibrational quanta in well: 25.5 32.3 35.7 36.6 44.0 meV
barrier with harmonic zero-point energy: 0.0364 eV
tunnelling exponent along relaxed path: 8.78 (no unit)
lowest quantum times exp(-exponent), not a splitting: 3.9 micro-eV
classical formula without tunnelling, time at 4 K: 1.2e+33 s
classical formula without tunnelling, time at 20 K: 2.4e-04 s
classical formula without tunnelling, time at 300 K: 6.6e-13 s
all assertions hold
```
